## Appendix: Cone, distorted helix and fan in a model of MnAu₂

### Problem

Model the Mn spins of MnAu₂ as classical spins at zero temperature, in layers stacked along one axis. Spins within a layer are parallel. The pitch $Q$ is the zero-field turn angle between neighbouring layers. An in-plane field drives a first-order jump from helix to fan at the given threshold $B_t=$ 1 T. The assumed parameters are $g=$ 2, $S=$ 2 and $Q=$ 50°. Couplings reach first- and second-neighbour layers, with constants $I_1>0$ and $I_2<0$.

Find the saturation field $B_s$, both couplings, the moment on either side of the jump, and the susceptibilities for in-plane and axial fields. For the in-plane field, strong anisotropy confines the spins to the layer planes. For the axial field, keep the exchange and drop the anisotropy.

**Conventions.** Each pair is counted twice. With unit vectors $\mathbf s_n$ and the moment taken as $+g\mu_B S\,\mathbf s_n$, the energy per spin is

$$E=-S^2\sum_m I_m\langle\mathbf s_n\cdot\mathbf s_{n+m}\rangle-g\mu_B S\,\mathbf B\cdot\langle\mathbf s_n\rangle ,\qquad m=\pm1,\pm2,$$

where $I_{-m}=I_m$. The constant in-layer energy is dropped, and $\mathbf B$ is the field acting on the spins. Susceptibility means moment per spin divided by $B$.

### Solution

**1. Exchange.** Let $J(q)=2I_1\cos q+2I_2\cos2q$ and $c=\cos Q$. The maximum of $J$ at $Q$ requires $I_1=4|I_2|c$, so

$$J(Q)-J(q)=4|I_2|(\cos q-c)^2 .$$

Define

$$\Delta=J(Q)-J(0)=4|I_2|(1-c)^2,$$
$$D=2J(Q)-J(0)-J(2Q)=\Delta\,[1+(1+2c)^2].$$

**2. Saturation.** Set $B_s=2S\Delta/(g\mu_B)$, $b=B/B_s$ and $e=[E+S^2J(Q)]/(S^2\Delta)$. The Fourier components of $\mathbf s_n$ satisfy $\sum_q|\mathbf s_q|^2=1$. With $\mu=|\mathbf s_0|$ and $J(q)\le J(Q)$,

$$e\ge\mu^2-2b\mu .$$

For $b\ge1$ the right side is least at $\mu=1$, so the aligned state, with $e=1-2b$, has the lowest energy. For $b<1$ the lowest state has $e\le1-2b$, which requires $\mu\ge2b-1$. Its moment therefore reaches saturation continuously at $B_s$.

**3. Axial field: cone.** A cone of half-angle $\theta$ has $e=\cos^2\theta-2b\cos\theta$. The minimum is at $\cos\theta=b$ and attains the bound above. Hence

$$\chi_{\rm cone}=\frac{(g\mu_B)^2}{2[J(Q)-J(0)]}.$$

**4. In-plane field: distorted helix.** To first order, the field torque varies as $\sin nQ$, so the angles from the field are $\varphi_n=nQ-a\sin nQ$. To second order in the small quantities $a$ and $B$,

$$E=-S^2J(Q)+\tfrac14S^2a^2D-\tfrac12g\mu_BBSa .$$

The minimum is at $a=g\mu_BB/(SD)$. The moment $g\mu_BSa/2$ gives

$$\chi_{\rm helix}=\frac{(g\mu_B)^2}{2[2J(Q)-J(0)-J(2Q)]},\qquad e_{\rm helix}=-\frac{\Delta}{D}\,b^2 .$$

**5. In-plane field: fan.** Take the trial fan $\varphi_n=\alpha\sin nQ$ at the same pitch. Averaging over a uniform phase, with Bessel functions $\mathcal J_k$, gives

$$\langle\cos(\varphi_{n+m}-\varphi_n)\rangle=\mathcal J_0\!\left(2\alpha\sin\tfrac{mQ}{2}\right),\qquad \langle\cos\varphi_n\rangle=\mathcal J_0(\alpha).$$

Therefore $e_{\rm fan}=X(\alpha)-2b\,\mathcal J_0(\alpha)$, where

$$X=\frac{2c^2+1-4c\,\mathcal J_0(2\alpha\sin\frac Q2)+\mathcal J_0(2\alpha\sin Q)}{2(1-c)^2}.$$

Setting $\partial e_{\rm fan}/\partial\alpha=0$ gives

$$b(\alpha)=\frac{\sin Q\,\mathcal J_1(2\alpha\sin Q)-4c\sin\frac Q2\,\mathcal J_1(2\alpha\sin\frac Q2)}{2(1-c)^2\mathcal J_1(\alpha)} .$$

For small $\alpha$ this becomes $1-b=\alpha^2[2+(1+2c)^2]/8$ to leading order. The fan closes continuously at $b=1$, that is, at $g\mu_BB_s=2S[J(Q)-J(0)]$.

**6. Threshold.** The jump in this model lies where $e_{\rm fan}=e_{\rm helix}$:

$$X(\alpha)-2b(\alpha)\mathcal J_0(\alpha)+\frac{\Delta}{D}\,b(\alpha)^2=0 .$$

For the assumed pitch, $D/\Delta=$ 6.22. The root is $\alpha_t=$ 0.758 rad, and $b_t=B_t/B_s=$ 0.482, slightly below one half. Since $\partial e/\partial b=-2\mu$ at each minimum, the state with the larger moment, the fan, takes over as the field rises.

**7. Values.** The saturation field is

$$B_s=\frac{B_t}{b_t}.$$

This is 1 T / 0.482 = 2.07 T. Then $\Delta=g\mu_BB_s/(2S)=$ 0.0600 meV, and $|I_2|=\Delta/[4(1-c)^2]$ gives the couplings.

| Quantity | Model result |
|---|---|
| $I_1$ | 0.302 meV |
| $I_2$ | −0.118 meV |
| Moment just below $B_t$ (helix) | 0.310 $\mu_B$ per spin |
| Moment just above $B_t$ (fan) | 3.45 $\mu_B$ per spin |
| $\chi_{\rm helix}$ | 0.310 $\mu_B$/T per spin |
| $\chi_{\rm cone}$ | 1.93 $\mu_B$/T per spin |

The discontinuity in moment makes the transition first order. An axial field of 1 T instead gives a cone with half-angle $\theta=\arccos b_t=$ 61.2°, which closes at the same $B_s$.